**Field focusing on a rippled plating cathode**

For a surface $y=a\cos kx$ under an electrolyte of conductivity $\kappa$, with charge-transfer resistance $R$ and $L=\kappa R$, the contrast, half the crest-to-valley difference in current divided by the mean, is $ka/(1+kL)$ to first order in $ka$. For a small ripple, a film of mean thickness $H$ multiplies the crest-to-valley height by $\exp[kH/(1+kL)]$. The program solves the boundary problem on the curved surface and asserts the contrast formula to 0.1% for $kL$ from 0.01 to 1000, and also for Tafel kinetics with ion depletion. It evolves the surface in time and asserts the growth law at intermediate resistance, at the example's resistance and, to 6%, at nearly zero resistance. Separate assertions cover the Tafel resistance, the surface-energy force, accelerator dilution, arrival noise and the Debye length. For rough acid copper values, with the bulk conductivity assumed to hold right up to the surface, the output gives $L\approx26$ mm and a contrast of $3.9\times10^{-8}$ for a ripple of amplitude 1 nm and wavelength 100 nm. Over a 20 nm film, field focusing alone raises the crest-to-valley height by a relative $7.8\times10^{-7}$, against a growth factor of about 3.5 in a model without surface resistance or surface energy. The estimated accelerator effect, a coverage contrast of about 8% at the end of the film if the ripple keeps its amplitude, is far larger and acts to smooth the surface.

## Check in Python

```python
"""Field focusing on a rippled plating cathode.

Result under test: for a surface y = a cos(kx) under an electrolyte of
conductivity kappa, with charge-transfer resistance R (ohm area), half the
crest-to-valley difference in current, divided by the mean, is k a / (1 + k L)
to first order in k a, with L = kappa R. For a small ripple, a film of mean
thickness H multiplies the crest-to-valley height by exp(k H / (1 + k L)).
The solver uses lengths in units of 1/k and currents in units of the mean.
It satisfies the full boundary condition on the curved surface, without
expanding in the amplitude. Physical quantities are in SI inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

M = 10
x = np.pi * np.arange(M + 1) / M
all_modes = np.arange(M + 1)
modes = np.arange(1, M + 1)
cos_all = np.cos(np.outer(x, all_modes))
sin_all = np.sin(np.outer(x, all_modes))


def slope(h):
    coefficients = np.linalg.solve(cos_all, h)
    return -(sin_all * all_modes) @ coefficients


def surface_current(h, law):
    """Normal current on y = h(x); psi is harmonic with unit far gradient."""
    hx = slope(h)
    stretch = np.sqrt(1 + hx**2)
    decay = np.exp(-np.outer(h, modes))
    value = decay * cos_all[:, 1:]
    grad_x = -modes * decay * sin_all[:, 1:]
    grad_y = -modes * value
    flux = (grad_y - hx[:, None] * grad_x) / stretch[:, None]
    b = np.zeros(M)
    shift = 0.0
    for _ in range(12):
        rate, d_psi, d_shift = law(h + value @ b, shift)
        residual = 1 / stretch + flux @ b - rate
        jacobian = np.column_stack([flux - d_psi[:, None] * value, -d_shift])
        step = np.linalg.solve(jacobian, -residual)
        b = b + step[:M]
        shift = shift + step[M]
    rate = law(h + value @ b, shift)[0]
    current = 1 / stretch + flux @ b
    assert np.max(np.abs(current - rate)) < 1e-8
    return current


def linear_law(ell):
    def law(psi, shift):
        one = np.ones_like(psi)
        return 1 + shift + psi / ell, one / ell, one
    return law


def tafel_depletion_law(ell, ell_c):
    """Rate = surface concentration times exponential of overpotential."""
    def law(psi, shift):
        conc = 1 + psi / ell_c
        boost = np.exp(shift + psi / ell)
        return conc * boost, boost * (1 / ell_c + conc / ell), conc * boost
    return law


def contrast(amplitude, law):
    current = surface_current(amplitude * np.cos(x), law)
    return (current[0] - current[-1]) / 2


def grown_ratio(amplitude, ell, thickness, steps=40):
    """Evolve the surface along its normal; return final/initial crest-to-valley height."""
    law = linear_law(ell)

    def speed(h):
        return surface_current(h, law) * np.sqrt(1 + slope(h)**2) - 1

    h = amplitude * np.cos(x)
    dt = thickness / steps
    for _ in range(steps):
        s1 = speed(h)
        s2 = speed(h + dt * s1 / 2)
        s3 = speed(h + dt * s2 / 2)
        s4 = speed(h + dt * s3)
        h = h + dt * (s1 + 2 * s2 + 2 * s3 + s4) / 6
    return (h[0] - h[-1]) / (2 * amplitude)


def close(a, b, tolerance):
    return abs(a - b) <= tolerance * abs(b)


# Contrast law from strong focusing to nearly uniform current
# (relative error of order amplitude^2)
for ell in (0.01, 0.3, 1.0, 10.0, 1000.0):
    assert close(contrast(0.01, linear_law(ell)), 0.01 / (1 + ell), 1e-3)
# Nonlinear kinetics, without and with depletion of the metal ion
for ell, ell_c in ((2.0, 1e12), (3.0, 1.5), (20.0, 0.7)):
    inverse = 1 / ell + 1 / ell_c
    expected = 0.01 * inverse / (1 + inverse)
    assert close(contrast(0.01, tafel_depletion_law(ell, ell_c)), expected, 1e-3)
# Exponential growth at intermediate resistance
for ell in (0.5, 5.0):
    assert close(grown_ratio(1e-3, ell, 1.0), np.exp(1 / (1 + ell)), 1e-4)

# Worked example: rough values for acid copper plating of interconnects
nm = 1e-9
temperature = 298.15
i0 = 100.0                 # A/m2
i_exchange = 10.0          # A/m2
kappa = 50.0               # S/m
alpha, z = 0.5, 2
a, wavelength, H = 1 * nm, 100 * nm, 20 * nm
molar_volume = 7.1e-6      # m3/mol
diffusivity = 5e-10        # m2/s
c_bulk = 600.0             # mol/m3
layer = 5e4 * nm
gamma = 1.0                # J/m2
ionic_strength = 2000.0    # mol/m3
permittivity_ratio = 80.0

faraday = const.e * const.N_A
thermal_voltage = const.k * temperature / const.e
k = 2 * np.pi / wavelength
R = thermal_voltage / (alpha * i0)
L = kappa * R


def butler_volmer(eta):
    forward = np.exp(alpha * eta / thermal_voltage)
    reverse = np.exp(-(z - alpha) * eta / thermal_voltage)
    return i_exchange * (forward - reverse)


eta0 = brentq(lambda eta: butler_volmer(eta) - i0, 0, 1)
d_eta = 1e-5
R_numeric = 2 * d_eta / (butler_volmer(eta0 + d_eta) - butler_volmer(eta0 - d_eta))
assert close(R_numeric, R, 2e-3)   # the reverse reaction is small, not zero

table = []
for lam in (100 * nm, 1e4 * nm, 1e6 * nm):
    q = 2 * np.pi / lam
    solved = contrast(q * a, linear_law(q * L))
    assert close(solved, q * a / (1 + q * L), 1e-2)
    table.append((lam, q * a, solved))

growth = grown_ratio(k * a, k * L, k * H) - 1
growth_formula = np.expm1(k * H / (1 + k * L))
assert close(growth, growth_formula, 1e-2)
assert growth_formula < np.expm1(H / L)
free_ratio = grown_ratio(k * a, 1e-4, k * H)
free_formula = np.exp(k * H)
assert close(free_ratio, free_formula, 0.06)   # final slope squared is about 0.05

# Depletion of the metal ion at the surface (diffusion only, no migration)
c_surface = c_bulk - i0 * layer / (z * faraday * diffusivity)
L_c = z * faraday * diffusivity * c_surface / i0
both = contrast(k * a, tafel_depletion_law(k * L, k * L_c))
inverse = (1 / L + 1 / L_c) / k
assert close(both, k * a * inverse / (1 + inverse), 1e-2)

# Surface energy: derivative of the true surface length against k^2 a


def surface_energy(amp):
    length = quad(lambda t: np.sqrt(1 + (amp * k * np.sin(t))**2),
                  0, 2 * np.pi, epsabs=1e-13, epsrel=1e-13)[0]
    return gamma * length / k


da = 0.01 * a
force = (surface_energy(a + da) - surface_energy(a - da)) / (2 * da)
assert close(force, gamma * k**2 * a * wavelength / 2, 5e-3)
capillary_voltage = gamma * molar_volume * k**2 * a / (z * faraday)
capillary_contrast = capillary_voltage / (R * i0)

# A conserved adsorbate on a surface displaced along its normal by H


def displaced(position):
    gradient = -a * k * np.sin(k * position)
    norm = np.sqrt(1 + gradient**2)
    return np.array([position - H * gradient / norm,
                     a * np.cos(k * position) + H / norm])


def coverage_ratio(position):
    dx = 1e-3 * wavelength
    new = np.linalg.norm(displaced(position + dx) - displaced(position - dx))
    old_height = a * (np.cos(k * (position + dx)) - np.cos(k * (position - dx)))
    return np.hypot(2 * dx, old_height) / new


crest_cover = coverage_ratio(0.0)
valley_cover = coverage_ratio(wavelength / 2)
cover_contrast = (valley_cover - crest_cover) / 2
assert close(cover_contrast, a * k**2 * H, 1e-2)
cusp_thickness = 1 / (a * k**2)
assert close(valley_cover, 1 / (1 - H / cusp_thickness), 1e-3)

# Random arrival of ions on a square patch half a wavelength wide
atom_volume = molar_volume / const.N_A
patch = (wavelength / 2)**2
mean_count = H * patch / atom_volume
noise = H / np.sqrt(mean_count)
counts = np.random.default_rng(1).poisson(mean_count, 200000)
assert close(np.std(counts * atom_volume / patch), noise, 1e-2)

# Debye length from the slope of the Boltzmann charge density


def charge_density(psi):
    return faraday * ionic_strength * (np.exp(-psi / thermal_voltage)
                                       - np.exp(psi / thermal_voltage))


epsilon = permittivity_ratio * const.epsilon_0
dv = 1e-5
charge_slope = (charge_density(dv) - charge_density(-dv)) / (2 * dv)
debye = np.sqrt(-epsilon / charge_slope)
assert close(debye, np.sqrt(epsilon * thermal_voltage
                            / (2 * faraday * ionic_strength)), 1e-5)
assert k * debye < 0.05

growth_speed = molar_volume * i0 / (z * faraday)

print("INPUTS (rough values, acid copper plating)")
print(f"temperature                         {temperature:.2f} K")
print(f"mean current density                {i0 / 10:.1f} mA/cm2")
print(f"exchange current density            {i_exchange / 10:.1f} mA/cm2")
print(f"electrolyte conductivity            {kappa / 100:.2f} S/cm")
print(f"transfer coefficient, ion charge    {alpha:.1f}, {z:d} (no unit)")
print(f"ripple amplitude a                  {a / nm:.1f} nm")
print(f"ripple wavelength                   {wavelength / nm:.0f} nm")
print(f"film thickness H                    {H / nm:.0f} nm")
print(f"molar volume of metal               {molar_volume * 1e6:.1f} cm3/mol")
print(f"ion diffusivity                     {diffusivity * 1e4:.1e} cm2/s")
print(f"bulk ion concentration              {c_bulk / 1000:.2f} mol/L")
print(f"diffusion layer thickness           {layer / nm:.0f} nm")
print(f"surface energy                      {gamma:.1f} J/m2")
print(f"ionic strength                      {ionic_strength / 1000:.1f} mol/L")
print(f"relative permittivity               {permittivity_ratio:.0f} (no unit)")
print("FIELD FOCUSING")
print(f"overpotential at working point      {eta0:.4f} V")
print(f"charge-transfer resistance R        {R * 1e4:.3f} ohm cm2")
print(f"R from full rate law                {R_numeric * 1e4:.3f} ohm cm2")
print(f"length L = kappa R                  {L / nm:.3e} nm = {L * 1e3:.2f} mm")
print(f"crossover wavelength 2 pi L         {2 * np.pi * L / nm:.3e} nm")
print(f"k a                                 {k * a:.4f} (no unit)")
print(f"k L                                 {k * L:.3e} (no unit)")
print(f"ohmic gain of crest i0 a/kappa      {i0 * a / kappa:.2e} V")
print(f"voltage scale R i0                  {R * i0:.4f} V")
print("half crest-valley current difference / mean: R = 0 formula, then solved with R")
for lam, bare, solved in table:
    print(f"  wavelength {lam / nm:9.0f} nm           {bare:.3e}, {solved:.3e}")
print(f"relative ripple growth, solved      {growth:.3e} (no unit)")
print(f"relative ripple growth, formula     {growth_formula:.3e} (no unit)")
print(f"half-height gained by focusing      {growth * a / nm:.2e} nm")
print(f"growth factor, R near 0, solved     {free_ratio:.3f} (no unit)")
print(f"growth factor, R = 0, formula       {free_formula:.3f} (no unit)")
print(f"formal doubling thickness, L ln 2   {L * np.log(2) / nm:.2e} nm")
print("NEGLECTED EFFECTS")
print(f"surface ion concentration           {c_surface / 1000:.3f} mol/L")
print(f"depletion length L_c                {L_c / nm:.3e} nm")
print(f"contrast, field plus depletion      {both:.3e} (no unit)")
print(f"capillary voltage at crest          {capillary_voltage:.2e} V")
print(f"capillary contrast (smoothing)      {capillary_contrast:.2e} (no unit)")
print(f"accelerator coverage contrast       {cover_contrast:.4f} (no unit)")
print(f"thickness for zero valley radius    {cusp_thickness / nm:.0f} nm")
print(f"arrival noise on half-wave patch    {noise / nm:.4f} nm")
print(f"atomic size (cube root of volume)   {atom_volume**(1 / 3) / nm:.3f} nm")
print(f"Debye length                        {debye / nm:.3f} nm")
print(f"growth speed                        {growth_speed / nm:.2f} nm/s")
print(f"time to plate the film              {H / growth_speed:.2f} s")
print(f"ion diffusion time 1/(D k^2)        {1 / (diffusivity * k**2):.1e} s")
print("tests ok")
```

It prints:

```
INPUTS (rough values, acid copper plating)
temperature                         298.15 K
mean current density                10.0 mA/cm2
exchange current density            1.0 mA/cm2
electrolyte conductivity            0.50 S/cm
transfer coefficient, ion charge    0.5, 2 (no unit)
ripple amplitude a                  1.0 nm
ripple wavelength                   100 nm
film thickness H                    20 nm
molar volume of metal               7.1 cm3/mol
ion diffusivity                     5.0e-06 cm2/s
bulk ion concentration              0.60 mol/L
diffusion layer thickness           50000 nm
surface energy                      1.0 J/m2
ionic strength                      2.0 mol/L
relative permittivity               80 (no unit)
FIELD FOCUSING
overpotential at working point      0.1183 V
charge-transfer resistance R        5.139 ohm cm2
R from full rate law                5.136 ohm cm2
length L = kappa R                  2.569e+07 nm = 25.69 mm
crossover wavelength 2 pi L         1.614e+08 nm
k a                                 0.0628 (no unit)
k L                                 1.614e+06 (no unit)
ohmic gain of crest i0 a/kappa      2.00e-09 V
voltage scale R i0                  0.0514 V
half crest-valley current difference / mean: R = 0 formula, then solved with R
  wavelength       100 nm           6.283e-02, 3.892e-08
  wavelength     10000 nm           6.283e-04, 3.892e-08
  wavelength   1000000 nm           6.283e-06, 3.868e-08
relative ripple growth, solved      7.788e-07 (no unit)
relative ripple growth, formula     7.784e-07 (no unit)
half-height gained by focusing      7.79e-07 nm
growth factor, R near 0, solved     3.494 (no unit)
growth factor, R = 0, formula       3.514 (no unit)
formal doubling thickness, L ln 2   1.78e+07 nm
NEGLECTED EFFECTS
surface ion concentration           0.548 mol/L
depletion length L_c                5.289e+05 nm
contrast, field plus depletion      1.928e-06 (no unit)
capillary voltage at crest          1.45e-04 V
capillary contrast (smoothing)      2.83e-03 (no unit)
accelerator coverage contrast       0.0795 (no unit)
thickness for zero valley radius    253 nm
arrival noise on half-wave patch    0.0097 nm
atomic size (cube root of volume)   0.228 nm
Debye length                        0.217 nm
growth speed                        3.68 nm/s
time to plate the film              5.44 s
ion diffusion time 1/(D k^2)        5.1e-07 s
tests ok
```
